# Depletion width and peak field in a reverse-biased metal/p-GaN gate junction

**Question**

I am working on the gate of a normally-off GaN transistor: a metal on p-type GaN, with the AlGaN barrier and the channel underneath. With the gate positive, the metal/p-GaN Schottky junction is reverse-biased. I am given a total band bending of 7 V in the p-GaN, an acceptor density of \(10^{19}\ \mathrm{cm^{-3}}\) and a relative permittivity of 9. I have to find the depletion width and the peak electric field.

I know the depletion approximation, but three things stop me. Is the field just the voltage divided by the width? Magnesium is a deep acceptor, so most acceptors in neutral p-GaN are not ionized at room temperature; should I use the hole density instead of the acceptor density? And 7 V is about twice the band gap, so shouldn't there be an inversion layer of electrons at the metal? I would also like to know whether the field I get is one that the junction could survive.

**Answer**

Use the acceptor density, leave out the inversion layer, and do not take voltage over width as the peak field: that quotient is the mean. The reasons come out of Poisson's equation.

**The field and the width**

Put the metal at \(x=0\) and let \(x\) increase into the p-GaN. Measure the potential \(\psi\) from the neutral p-GaN, so that \(\psi=0\) there and \(\psi(0)=V=7\ \mathrm V\) at the metal. The 7 V is the whole bending, built-in part included; it is not the applied gate voltage.

The positive metal pushes holes away and leaves negative acceptors behind. In the depletion approximation, every acceptor is ionized and no holes remain for \(0<x<W\), while the material beyond \(W\) is neutral. With \(N\) the net acceptor density, taken as uniform, the charge density in the depleted layer is \(\rho=-qN\). Poisson's equation then gives

\[
\frac{d^2\psi}{dx^2}=-\frac{\rho}{\varepsilon}=\frac{qN}{\varepsilon},
\qquad \varepsilon=\varepsilon_r\varepsilon_0 .
\]

The potential falls from the metal into the semiconductor, so the field \(F=-d\psi/dx\) is positive. It obeys \(dF/dx=-qN/\varepsilon\). The neutral region has no field, hence \(F(W)=0\), and one integration gives

\[
F(x)=\frac{qN}{\varepsilon}(W-x).
\]

The field is a triangle with its peak at the metal, \(F_0=qNW/\varepsilon\). Since \(\psi(W)=0\), the potential at \(x\) is the area under the field from \(x\) to \(W\):

\[
\psi(x)=\int_x^W F(s)\,ds=\frac{qN}{2\varepsilon}(W-x)^2 .
\]

Setting \(\psi(0)=V\) gives \(V=qNW^2/(2\varepsilon)\), so

\[
W=\sqrt{\frac{2\varepsilon V}{qN}} .
\]

The same condition can be written \(V=\tfrac12F_0W\), the area of the triangle. Therefore

\[
F_0=\frac{2V}{W}=\sqrt{\frac{2qNV}{\varepsilon}} .
\]

This answers your first point: \(V/W\) is the mean field, and the peak is twice as large.

Now convert the doping. One cubic metre holds \(10^6\) cubic centimetres, so \(N=10^{25}\ \mathrm{m^{-3}}\). The other inputs are

\[
\varepsilon=9\times8.8542\times10^{-12}=7.969\times10^{-11}\ \mathrm{F/m},
\]
\[
qN=1.6022\times10^{-19}\times10^{25}=1.6022\times10^{6}\ \mathrm{C/m^3}.
\]

The width follows from

\[
W^2=\frac{2\varepsilon V}{qN}
=\frac{1.1156\times10^{-9}\ \mathrm{C/m}}{1.6022\times10^{6}\ \mathrm{C/m^3}}
=6.963\times10^{-16}\ \mathrm{m^2},
\]
\[
W=2.64\times10^{-8}\ \mathrm m=26.4\ \mathrm{nm},
\]

and the peak field from

\[
F_0=\frac{2\times7\ \mathrm V}{2.639\times10^{-8}\ \mathrm m}
=5.31\times10^{8}\ \mathrm{V/m}=5.3\ \mathrm{MV/cm}.
\]

The mean field is 2.65 MV/cm.

**Why deep acceptors still count in full**

An acceptor is ionized when it holds an electron. In neutral p-GaN the Fermi level lies near the acceptor level, and many acceptors are neutral. Toward the metal the bands bend down, the acceptor level sinks below the Fermi level, and the acceptors fill with electrons. The depleted layer therefore has nearly its full acceptor charge, even though the neutral material has few holes. This assumes a steady bias, held long enough for the acceptors to release their holes.

The size of the error at the edge of the layer can be found. Let \(E_A\) be the height of the acceptor level above the valence band, \(g\) its degeneracy factor, and \(N_v\) the effective density of states of the valence band. For a non-degenerate hole density \(p\), and with no compensating donors, the ionized density is

\[
N^-=\frac{N}{1+p/p_1},\qquad p_1=\frac{N_v}{g}e^{-E_A/kT}.
\]

In the neutral bulk the holes balance the ionized acceptors, so the bulk hole density \(p_0\) obeys \(p_0=N/(1+p_0/p_1)\). With \(r=p_0/p_1\), this says \(1+r=N/p_0\). In the bent region take \(p=p_0e^{-\psi/V_T}\), where \(V_T=kT/q\). This treats the holes as in equilibrium with the bulk. Close to the metal that fails under bias, but for a small leakage current the holes there are too few to affect the charge. Poisson's equation becomes

\[
\psi''=\frac q\varepsilon\left[\frac{N}{1+re^{-\psi/V_T}}-p_0e^{-\psi/V_T}\right].
\]

Multiply by \(\psi'\). The left side is then the derivative of \(\tfrac12\psi'^2=\tfrac12F^2\), and the right side can be integrated over \(\psi\) from the bulk, where field and potential vanish, to the metal:

\[
\frac{F_0^2}{2}=\frac q\varepsilon\left[
NV_T\ln\frac{e^{V/V_T}+r}{1+r}-p_0V_T\left(1-e^{-V/V_T}\right)\right].
\]

At 300 K, \(V/V_T\) is about 270, so terms of relative size \(e^{-V/V_T}\) can be dropped. The logarithm becomes \(V/V_T-\ln(1+r)\), and

\[
F_0^2=\frac{2qN}{\varepsilon}(V-\Delta V),\qquad
\Delta V=V_T\left[\ln\frac{N}{p_0}+\frac{p_0}{N}\right].
\]

Freeze-out thus enters through a small voltage, not by replacing \(N\) with \(p_0\). For rough GaN values, \(E_A=0.17\) eV, \(g=4\) and a hole density-of-states mass of 1.5 electron masses, the bulk hole density at 300 K is \(3.9\times10^{17}\ \mathrm{cm^{-3}}\), about 4% of \(N\). Then

\[
\Delta V=0.0259\,(3.24+0.04)\ \mathrm V=0.085\ \mathrm V .
\]

Because \(F_0\) varies as the square root of the voltage, its relative change is about \(-\Delta V/(2V)=-0.6\%\). Solving the full Poisson equation on a finite-difference grid 80 nm deep gives a peak field of 5.27 MV/cm, which agrees. In that solution the net charge falls to half of \(qN\) at 25.5 nm, so the edge is soft but lies close to the ideal 26.4 nm.

At 423 K the bulk hole density rises to \(1.3\times10^{18}\ \mathrm{cm^{-3}}\). The larger \(V_T\) and the smaller logarithm nearly cancel, leaving \(\Delta V=0.080\) V and a peak field within 0.1% of the 300 K value. This comparison holds the band bending at 7 V.

**Why there is no inversion layer**

In a metal-oxide-semiconductor capacitor, electrons collect at the surface because the oxide stops them. Here the metal can take them away. If the electrons at the surface are in equilibrium with the metal, their density is set by the distance from the metal Fermi level up to the conduction band, not by the 7 V of bending.

Take a rough gap of \(E_g=3.4\) eV and a rough Schottky barrier for holes of \(\phi_B=2.0\) eV. The conduction band at the metal then lies 1.4 eV above the metal Fermi level, and

\[
n(0)=N_c\,e^{-(E_g-\phi_B)/kT}.
\]

With an electron mass of 0.2 electron masses in the conduction-band density of states \(N_c\), this is about \(7\times10^{-6}\ \mathrm{cm^{-3}}\) at 300 K, which is no charge at all beside \(10^{19}\ \mathrm{cm^{-3}}\). The argument would fail if an insulating layer under the metal held electrons back, or if the electron current from the channel were large enough for the electrons in transit to matter.

The same barrier shows how much of the 7 V is applied. In the bulk the Fermi level lies 0.12 eV above the valence band, so the bending without bias is \(2.0-0.12=1.88\) V. The reverse bias across this junction is \(7-1.88\approx5.1\) V.

**Two other cases**

At zero bias, with the same doping and permittivity, both \(W\) and \(F_0\) shrink by \(\sqrt{1.88/7}=0.518\). The width is then 13.7 nm and the peak field 2.7 MV/cm. Reverse bias widens the layer and raises the field by the same factor.

The formulas also need a p-GaN layer thicker than \(W\), with some neutral material left between this depletion layer and the one at the AlGaN side. Suppose instead that the layer has a thickness \(d<W\), is fully depleted, and still carries a potential drop \(V\). The field keeps its slope but no longer reaches zero inside the layer: \(F(x)=F_0-qNx/\varepsilon\). Integrating from 0 to \(d\) gives \(V=F_0d-qNd^2/(2\varepsilon)\), or

\[
F_0=\frac Vd+\frac{qNd}{2\varepsilon}.
\]

At \(d=W\) the two terms are equal and their sum is \(2V/W\), as it must be. For a thinner layer at the same \(V\) and \(N\), the peak field is higher.

**Could the junction survive this field?**

Electrostatics alone does not settle that, but it shows what to worry about. A rough critical field for GaN is 3.3 MV/cm. That value belongs to thick, lightly doped layers; the field needed for avalanche breakdown rises with doping, because the high-field region gets shorter. The peak here is 1.6 times that, and the field exceeds it over the first 10 nm. This is a warning, not a proof of breakdown, because avalanche depends on the whole path of a carrier and the high-field region is very short.

An energy estimate makes this concrete. A hole that starts at the valence-band edge next to the metal and loses no energy to the lattice gains, by depth \(x\), the energy \(q[V-\psi(x)]\), where

\[
V-\psi(x)=V\left[1-\left(1-\frac xW\right)^2\right].
\]

Take a rough ionization threshold of 1.5 gaps, or 5.1 eV. The hole reaches it at

\[
x=W\left(1-\sqrt{1-\frac{5.1}{7}}\right)=12.6\ \mathrm{nm},
\]

where the field has dropped to 2.8 MV/cm. An electron created at that depth or deeper falls through at least 5.1 V on its way back to the metal, so it too could ionize. Energy conservation therefore does not rule out avalanche feedback. Whether the feedback is strong needs ionization rates for such a thin, steep field.

Holes can also tunnel from the metal into the valence band. For a hole at the metal Fermi level, the remaining barrier is \(\phi_B-q[V-\psi(x)]\), which reaches zero at \(x_t=4.1\) nm. The semiclassical transmission is \(e^{-B}\), with

\[
B=\frac{2}{\hbar}\int_0^{x_t}\sqrt{2m\left\{\phi_B-q[V-\psi(x)]\right\}}\;dx .
\]

Numerical integration gives \(B=38.8\) for a hole mass of one electron mass and \(B=17.4\) for a mass of 0.2. The transmissions are \(1\times10^{-17}\) and \(3\times10^{-8}\), so the estimate depends strongly on the mass. The formula also assumes a single parabolic band, which overstates the decay here because the 2.0 eV barrier reaches past midgap. A two-band form, in which the barrier energy \(E\) under the root is replaced by \(E(1-E/E_g)\), gives \(B=13.9\) and a transmission of \(9\times10^{-7}\) for the mass of 0.2, about 30 times larger. A hole that enters this way has no kinetic energy at \(x_t\) and can gain at most \(7-2.0=5.0\) eV beyond it. That is just under the rough ionization threshold used above, so whether such a hole can ionize depends on the exact barrier and threshold.

The attraction of a hole to its image charge in the metal makes the barrier lower still. Near the metal, where the field is almost uniform, the barrier energy is

\[
\phi_B-qF_0x-\frac{q^2}{16\pi\varepsilon x}.
\]

Its maximum lies where the derivative vanishes, at \(x^2=q/(16\pi\varepsilon F_0)\). There the two subtracted terms are equal, and together they lower the barrier by

\[
2qF_0x=q\sqrt{\frac{qF_0}{4\pi\varepsilon}}=0.29\ \mathrm{eV}.
\]

The maximum lies only 0.27 nm from the metal, less than a lattice constant, so this continuum formula gives a rough size, not a precise value. It also uses the static permittivity. A fast hole so close to the metal responds more nearly to the smaller high-frequency permittivity, which makes the lowering larger. The lowering was left out of \(B\), so the transmissions above are too small on that account. Tunnelling through defects is not included either. Nor is band-to-band tunnelling, which is allowed because the 7 V of bending exceeds the gap; next to the metal the bands drop by one gap over about 7.5 nm.

**How this compares with a real gate**

A p-GaN gate has a magnesium density of roughly \(10^{19}\ \mathrm{cm^{-3}}\) or somewhat more, in a layer several tens of nanometres thick, so the example is in the right range. A bending of 7 V is a hard drive: the gate voltage must supply the reverse bias of about 5 V plus whatever falls across the rest of the stack. One assumption open to doubt is that all the magnesium acts as net acceptors. If half of it is passivated or compensated, at the same 7 V, the width becomes 37.3 nm and the peak field 3.75 MV/cm. The permittivity enters through the same square root as the doping, but it is uncertain over a smaller range: a rough value of 10.4, for a field along the crystal's polar axis, gives 28.4 nm and 4.9 MV/cm. Finally, the mean acceptor spacing \(N^{-1/3}\) is 4.6 nm, so the depleted layer is under six spacings deep. The calculated field is an average over the gate area, and the local field varies around it.
